# Why Quantization Raises MOS Threshold: Subband Energy Weighed Against State Counting

## What the answer can depend on

Take an n-channel MOS structure on a p-type semiconductor. Threshold is the gate voltage at which the inversion layer holds a fixed sheet density \(N_{th}\), low enough for Boltzmann filling. The question is how much more the bands must bend to reach this density when motion normal to the surface is quantized. Call the extra bending \(\delta\psi\), with \(e>0\).

The valleys are parabolic, with one principal axis along the normal \(z\). Motion parallel to the surface then separates from motion along \(z\) and is the same in both descriptions. With Boltzmann filling it multiplies both densities by one factor, so the in-plane masses, the number of equivalent valleys and \(N_{th}\) cancel when the densities are equated at a given surface field \(F\).

What remains is \(\hbar\), the normal mass \(m_z\), the force \(eF\) and \(kT\). An energy \(\hbar^\alpha m_z^\beta(eF)^\gamma\) needs \(\alpha+\beta+\gamma=1\) (joules), \(\alpha+2\beta=0\) (seconds) and \(2\beta+\gamma=0\) (metres), so \(\alpha=\gamma=2/3\) and \(\beta=-1/3\). Up to a number, the one quantum energy is

\[
\varepsilon_0=\left(\frac{\hbar^2e^2F^2}{2m_z}\right)^{1/3},\qquad e\,\delta\psi=kT\,g(a),\quad a=\frac{\varepsilon_0}{kT}.
\]

The task is to find \(g\).

## Bending and filling

Let \(\Phi\) be the value of \(E_c-E_F\) deep in the semiconductor. A surface bending \(\psi\) gives \(E_c(0)-E_F=\Phi-e\psi\). In the depletion approximation, with inversion charge small beside depletion charge, a depleted width \(W\) of acceptors \(N_A\) gives

\[
F=\frac{eN_AW}{\varepsilon},\qquad \psi=\frac{eN_AW^2}{2\varepsilon},\qquad F=\sqrt{\frac{2eN_A\psi}{\varepsilon}} .
\]

The carriers lie within a small fraction of \(W\), so there \(E_c(z)\approx E_c(0)+eFz\). The oxide is first taken as an impenetrable wall at \(z=0\).

**In-plane states.** The states of one valley with in-plane energy below \(\epsilon\) fill an ellipse in \((k_x,k_y)\) of area \(2\pi\epsilon\sqrt{m_xm_y}/\hbar^2\). Multiplying by 2 for spin and dividing by \((2\pi)^2\) gives \(\sqrt{m_xm_y}\,\epsilon/(\pi\hbar^2)\) states per unit area, so the density of states is constant. For \(g_v\) valleys and a subband at height \(E_j\) above \(E_c(0)\), put \(\mu_j=E_F-E_c(0)-E_j\). Then

\[
N_j=\frac{g_v\sqrt{m_xm_y}}{\pi\hbar^2}\int_0^\infty\frac{d\epsilon}{1+e^{(\epsilon-\mu_j)/kT}}
=N_\parallel\ln\!\left(1+e^{\mu_j/kT}\right),\qquad
N_\parallel=\frac{g_v\sqrt{m_xm_y}\,kT}{\pi\hbar^2}.
\]

When \(\mu_j\) is several \(kT\) below zero, the logarithm becomes \(e^{\mu_j/kT}\), and the sum over subbands is

\[
N_q=N_\parallel Z_q\,e^{-(\Phi-e\psi)/kT},\qquad Z_q=\sum_j e^{-E_j/kT}.
\]

**The classical layer.** Normal motion is now counted in phase space with measure \(dz\,dk/2\pi\), which replaces \(Z_q\) by

\[
Z_{cl}=\int_0^\infty\! dz\,e^{-eFz/kT}\int_{-\infty}^{\infty}\!\frac{dk}{2\pi}\,e^{-\hbar^2k^2/2m_zkT}
=\frac{kT}{eF}\,\frac1{\lambda_z},\qquad \lambda_z=\frac{h}{\sqrt{2\pi m_zkT}} .
\]

This is the usual three-dimensional result: \(N_c=N_\parallel/\lambda_z\) is the effective density of states, and \(kT/eF\) is the classical layer thickness.

**Equal densities.** Setting either density equal to \(N_{th}\) gives \(e\psi=\Phi-kT\ln(N_\parallel Z/N_{th})\). Subtracting the classical bending from the quantum one at common field leaves

\[
\boxed{\,e\,\delta\psi=kT\ln\frac{Z_{cl}}{Z_q}\,}
\]

At the classical threshold bending the quantum layer holds only the fraction \(Z_q/Z_{cl}\) of the required density. Each extra \(kT/e\) of bending multiplies its density by the factor \(\mathrm e=2.718\ldots\), and \(\delta\psi\) is the amount that restores it.

## The separate contributions

Along \(z\), \(-(\hbar^2/2m_z)\phi''+eFz\,\phi=E\phi\) with \(\phi(0)=0\). Put \(z=(\varepsilon_0/eF)x\). The kinetic coefficient becomes \(\hbar^2e^2F^2/(2m_z\varepsilon_0^2)=\varepsilon_0\), so \(\phi''=(x-E/\varepsilon_0)\phi\). The decaying solution is \(\mathrm{Ai}(x-E/\varepsilon_0)\), and the wall requires \(E_j=\zeta_j\varepsilon_0\) with \(\mathrm{Ai}(-\zeta_j)=0\). The first two values are \(\zeta_1=2.3381\) and \(\zeta_2=4.0879\).

Since \(\lambda_z^2=4\pi(\hbar^2/2m_z)/kT=4\pi\varepsilon_0^3/[(eF)^2kT]\),

\[
Z_{cl}=\frac{a^{-3/2}}{2\sqrt\pi}.
\]

Taking the factor \(e^{-E_1/kT}\) out of \(Z_q\) splits the shift into three parts:

\[
e\,\delta\psi=\underbrace{E_1}_{\text{subband energy}}+\underbrace{kT\ln Z_{cl}}_{\text{state counting}}-\underbrace{kT\ln\Big(1+\sum_{j>1}e^{-(E_j-E_1)/kT}\Big)}_{\text{excited subbands}} .
\]

The second term carries the two-dimensional density of states, because \(Z_{cl}=N_c(kT/eF)/N_\parallel\) compares the effective states in the classical layer with those of one subband. It is negative when \(Z_{cl}<1\), that is for \(a>(4\pi)^{-1/3}=0.430\). The classical layer is then thinner than \(\lambda_z\) and offers fewer states than one full subband. The shift is therefore not \(E_1/e\).

**Numbers.** Consider a 4H-SiC transistor on the (0001) face, with rough typical parameters: three equivalent valleys with \(m_x,m_y,m_z=0.58,0.31,0.33\) free-electron masses, relative permittivity 10, \(N_A=10^{17}\) cm\(^{-3}\), \(\Phi=3.00\) eV, 50 nm of oxide and 300 K. All three valleys have the same normal mass, so one ladder of levels suffices. The criterion is \(N_{th}=10^{10}\) cm\(^{-2}\).

The classical threshold bending is 2.871 V, with \(F=0.322\) MV/cm and \(W=178\) nm. Then \(\varepsilon_0=49.32\) meV and \(a=49.32/25.85=1.908\). The thickness is \(kT/eF=0.802\) nm and \(\lambda_z=7.491\) nm, so \(Z_{cl}=0.802/7.491=0.107\). The contributions are

- subband energy: \(2.3381\times49.32=115.3\) meV;
- state counting: \(25.85\ln0.10706=-57.8\) meV;
- excited subbands: \(-1.0\) meV.

Their sum is 56.6 meV. State counting cancels half of the subband energy. At fixed bending and field the quantum density is \(0.01200/0.10706=0.11\) of the classical one.

## Why the total is positive

A negative term raises the question whether the sum can change sign. In this model it cannot, because \(Z_q<Z_{cl}\) for every \(a\).

Let \(w(x)=\mathrm{Ai}(-x)\), so \(w''=-xw\). Put \(t=\tfrac23x^{3/2}\) and \(w=x^{-1/4}u(t)\). Differentiating twice, the terms in \(du/dt\) cancel:

\[
w''=\tfrac5{16}x^{-9/4}u+x^{3/4}\frac{d^2u}{dt^2}
\;\Rightarrow\;
\frac{d^2u}{dt^2}+\left(1+p\right)u=0,\qquad p=\frac{5}{16x^3}=\frac5{36t^2}.
\]

Write \(u=r\sin\theta\) and \(du/dt=r\cos\theta\). Then \(d\theta/dt=1+p\sin^2\theta\). Between neighbouring zeros \(\theta\) grows by \(\pi\), so \(t_{j+1}-t_j=\pi-\int p\sin^2\theta\,dt<\pi\). Hence \(d_j=t_j-\pi(j-\tfrac14)\) decreases with \(j\), and its total decrease beyond \(t_j\) is less than \(\int_{t_j}^\infty p\,dt=5/(36t_j)\).

For the limit of \(d_j\), apply stationary phase to \(\mathrm{Ai}(-x)=\pi^{-1}\int_0^\infty\cos(s^3/3-xs)\,ds\). The stationary point is \(s=\sqrt x\), with phase \(-t\) and second derivative \(2\sqrt x\), so \(\mathrm{Ai}(-x)\to\pi^{-1/2}x^{-1/4}\sin(t+\pi/4)\). Distant zeros thus approach \(t=\pi(n-\tfrac14)\) with integer \(n\), and \(d_j\) tends to a multiple of \(\pi\). From \(\zeta_1=2.3381\), \(t_1=2.383\) and \(d_1=0.027\), while the total decrease is below 0.059. The limit is therefore zero, and all \(d_j\) are positive.

It follows that \(\zeta_j=(3t_j/2)^{2/3}>[\tfrac{3\pi}2(j-\tfrac14)]^{2/3}\). Define \(f(x)=\exp[-a(3\pi x/2)^{2/3}]\). Its exponent is convex and decreasing, so \(f\) is too, and its value at the middle of a unit interval is at most its integral over that interval:

\[
Z_q<\sum_{j\ge1}f(j-\tfrac14)\le\int_{1/4}^\infty f\,dx<\int_0^\infty f\,dx=Z_{cl}.
\]

For the last equality put \(y=a(3\pi x/2)^{2/3}\), so \(dx=\pi^{-1}a^{-3/2}y^{1/2}dy\), and use \(\int_0^\infty y^{1/2}e^{-y}dy=\sqrt\pi/2\).

With several ladders having band offsets \(\Delta_v\), numerator and denominator become \(\sum_vN_{\parallel v}e^{-\Delta_v/kT}Z_{cl,v}\) and the same sum with \(Z_{q,v}\). The inequality holds term by term, so the shift stays positive.

## Weak and strong quantization

For small \(a\), the last step of the chain discards \(\int_0^{1/4}f\,dx\to\tfrac14\). The other two steps cost only order \(a\). The midpoint error is at most \(|f'(\tfrac14)|/8\), which is proportional to \(a\). Replacing the zeros changes each exponent by about \(a(3t_j/2)^{-1/3}d_j\), and since \(d_j<5/(36t_j)\), the sum over \(j\) converges. Thus \(Z_q=Z_{cl}-\tfrac14+O(a)\). At \(a=0.05\) the computed difference is 0.2487. Therefore

\[
e\,\delta\psi\to\frac{kT}{4Z_{cl}}=\frac{eF\lambda_z}{4}.
\]

The wall in effect removes a layer of thickness \(\lambda_z/4\). The shift is proportional to \(\hbar F\) and vanishes in the classical limit. In this regime many subbands are occupied, and \(E_1\) alone says little about the shift.

For large \(a\) the lowest subband dominates and \(e\,\delta\psi\approx E_1+kT\ln Z_{cl}\). The first term grows as \(F^{2/3}\), the second changes only logarithmically, and the ratio \(e\,\delta\psi/E_1\) tends to one. Doping shows the approach, with \(\Phi\), \(N_{th}\) and temperature held fixed:

| \(N_A\) (cm\(^{-3}\)) | \(F\) (MV/cm) | \(E_1\) (meV) | \(\delta\psi\) (mV) |
|---|---|---|---|
| \(10^{16}\) | 0.101 | 53.3 | 18.7 |
| \(10^{17}\) | 0.322 | 115.3 | 57.4 |
| \(10^{18}\) | 1.025 | 249.3 | 166.3 |

The ratio rises from 0.35 to 0.50 to 0.67. The displacement \(E_1/e\) overestimates the bending throughout this range, by a smaller factor at high doping.

## From bending to gate voltage

These \(\delta\psi\) include a small feedback: more bending means a higher field, which raises \(E_1\). From \(F\propto\psi^{1/2}\) and \(E_1\propto F^{2/3}\), a bending change \(\delta\psi\) raises \(E_1\) by \(E_1\delta\psi/(3\psi)\). With \(\delta\psi_0\) the fixed-field value, to leading order

\[
\delta\psi=\delta\psi_0+\frac{E_1}{3e\psi}\delta\psi
\;\Rightarrow\;
\delta\psi=\frac{\delta\psi_0}{1-E_1/(3e\psi)}.
\]

Here this is \(56.58/(1-0.0134)=57.35\) mV; solving with each description's own field gives 57.37 mV.

Above the flat-band voltage, the gate supplies the bending and the oxide drop:

\[
V_T-V_{FB}=\psi+\frac{\sqrt{2\varepsilon eN_A\psi}+eN_{th}}{C_{ox}} .
\]

At fixed \(N_{th}\) the last charge cancels in the difference. The derivative of the depletion charge is \(\sqrt{\varepsilon eN_A/2\psi}=\varepsilon/W=C_d\), so

\[
\Delta V_T\approx\left(1+\frac{C_d}{C_{ox}}\right)\delta\psi .
\]

With \(C_d=0.0497\) and \(C_{ox}=0.0691\) µF/cm\(^2\) the factor is 1.72 and the linear estimate is 98.7 mV. The full square root gives 98.5 mV, or about 0.098 V. At fixed doping a thinner oxide brings the factor closer to one.

The straight potential and Boltzmann filling were tested together by diagonalizing the curved depletion well with Fermi filling and integrating the classical density through the same well. The bending shift became 56.8 mV and the gate shift 97.5 mV, each about 1% below the formula.

## Weighing what was left out

**Oxide penetration.** Continuity of \(\phi'/m\) gives \(\phi(0)/\phi'(0)=m_{ox}/(m_z\kappa)\), where \(\kappa\) is the decay constant in the oxide. For an assumed barrier of 2.7 eV and oxide mass of 0.4 free-electron masses this length is 0.233 nm. To first order the wall recedes by that distance and \(E_1\) falls by \(eF\times0.233\) nm, about 7.5 meV. The full calculation lowers the bending shift by 7.4 mV.

**Image force.** The oxide has the lower permittivity, so an electron is repelled from the interface. Including the unscreened image potential of a thick oxide in both descriptions, with static relative permittivities of 10 and 3.9, lowers the shift by 19.3 mV, a third of its value. The figure depends on that choice, and rough high-frequency permittivities of 6.7 and 2.2 would make the reduction larger. The repulsion therefore costs the classical layer more than the quantum one. This is the largest correction to the bending found here.

**Smaller terms.** A second conduction band, assumed 0.12 eV higher with three valleys, in-plane masses 0.8 and 0.2 and normal mass 0.7, changes the shift by \(-0.3\) mV. A band with the same normal mass as the first would not change it at all. The lowest subband is centred farther from the surface than the classical layer, at 2.39 nm against 0.80 nm. At this \(N_{th}\) the inversion charge therefore adds a potential difference of only 0.3 mV. That term grows in proportion to \(N_{th}\), so a criterion near \(10^{12}\) cm\(^{-2}\) would need a self-consistent potential.

**Temperature.** At 450 K, with \(\Phi\) and \(N_{th}\) unchanged, the bending shift is 47.4 mV.

**The real device.** The doping and oxide thickness are of the order used in SiC power transistors; scaled logic devices have much thinner oxides. The semiconductor and oxide fields, 0.32 and 0.83 MV/cm, lie well below rough breakdown fields of 3 and 10 MV/cm. Real SiC devices also break the assumption of a trap-free interface. Extra bending brings the Fermi level closer to the band edge and fills more traps. For an assumed constant density of \(10^{12}\) cm\(^{-2}\) eV\(^{-1}\), the added charge is \(5.7\times10^{10}\) electrons per cm\(^2\), which raises the gate shift by 133 mV, more than the ideal 98 mV. Nonparabolicity, interface roughness and incomplete bulk ionization have not been sized. The 0.098 V is thus the result for an impenetrable, trap-free interface without image force, not a prediction for a particular transistor. Even without traps, the image force and oxide penetration estimated above would lower it noticeably. The numerical output below lists the underlying values.

## Calculated quantities

```
Inputs: rough typical 4H-SiC, (0001) face
temperature = 300 K; kT = 25.85 meV
valleys = 3; masses x, y, z = 0.58, 0.31, 0.33 m0
relative permittivity: semiconductor 10.0, oxide 3.9
acceptors = 1.0e+17 cm^-3
bulk E_c - E_F = 3.00 eV
threshold sheet density = 1.0e+10 cm^-2
oxide thickness = 50 nm
Results at threshold
classical bending = 2.8710 V; quantum = 2.9283 V
surface field F = 0.3223 MV/cm
depletion width = 178.1 nm
depletion sheet density = 1.781e+12 cm^-2
N_parallel = 1.374e+13 cm^-2
N_th/N_parallel = 7.28e-04
N_c = 1.834e+19 cm^-3; lambda_z = 7.491 nm
classical thickness kT/eF = 0.802 nm
quantum mean distance, lowest subband = 2.385 nm
Airy energy = 49.32 meV; ratio a = 1.9077
Airy zeros 1, 2 = 2.3381, 4.0879
E_1 = 115.31 meV; E_2 = 201.61 meV
Z_cl = 0.10706; Z_q = 0.01200
state-counting term = -57.76 meV
excited-subband term = -0.97 meV
extra bending at fixed field = 56.58 mV
with feedback formula = 57.35 mV
extra bending, own fields = 57.37 mV = 0.05737 V
C_d = 0.0497 uF/cm2; C_ox = 0.0691 uF/cm2
gate factor 1 + C_d/C_ox = 1.7197
gate shift = 98.45 mV = 0.09845 V
gate shift, linear formula = 98.66 mV
curved well, Fermi filling: bending shift = 56.79 mV
curved well, Fermi filling: gate shift = 97.46 mV
counting term changes sign at a = 0.4301
Z_cl - Z_q at a = 0.05 is 0.2487
Doping trend: N_A (cm^-3), F (MV/cm), E_1 (meV), bending shift (mV)
  1e+16  0.1014  53.34  18.73
  1e+17  0.3223  115.31  57.37
  1e+18  1.0246  249.29  166.29
Neglected effects: change of the bending shift unless stated
oxide entry (2.7 eV, 0.4 m0) = -7.38 mV
oxide entry length = 0.233 nm
image force = -19.32 mV
second band 0.12 eV higher = -0.31 mV
potential from inversion charge = 0.286 mV
assumed trap density = 1e+12 cm^-2 eV^-1
added gate shift from traps = 133.1 mV
bending shift at 450 K = 47.38 mV
oxide field = 0.827 MV/cm
```
